# Facet lengths of a growing crystal with {10} and {11} facets: a numerical check

```python
"""
Result under test: a convex planar crystal has four {10} facets (speed v1)
and four {11} facets (speed v2). While all eight survive,
    d(L11)/dt = 2*(sqrt(2)*v1 - v2),  d(L10)/dt = 2*(sqrt(2)*v2 - v1).
L11, L10: facet lengths; h1, h2: distances of the {10} and {11} facet
lines from a fixed origin. Lengths in nm, times in min.
The crystal is computed as an intersection of eight half-planes.
"""
import numpy as np
from scipy import constants as const

ROOT2 = np.sqrt(2.0)
angles = np.arange(8) * np.pi / 4
normals = np.column_stack([np.cos(angles), np.sin(angles)])
tangents = np.column_stack([-np.sin(angles), np.cos(angles)])
is_10 = np.arange(8) % 2 == 0


def facet_lengths(distances):
    """Cut each facet line with every other half-plane; 0 if nothing is left."""
    lengths = np.zeros(8)
    for i in range(8):
        low, high = -np.inf, np.inf
        for j in range(8):
            slope = tangents[i] @ normals[j]
            if abs(slope) < 1e-9:
                continue
            bound = (distances[j] - distances[i] * (normals[i] @ normals[j])) / slope
            if slope > 0:
                high = min(high, bound)
            else:
                low = max(low, bound)
        lengths[i] = max(0.0, high - low)
    return lengths


def by_family(value_10, value_11):
    return np.where(is_10, value_10, value_11).astype(float)


def rate_11(speed_10, speed_11):
    return 2 * (ROOT2 * speed_10 - speed_11)


def rate_10(speed_10, speed_11):
    return 2 * (ROOT2 * speed_11 - speed_10)


# Chosen example parameters
v1, v2 = 20.0, 24.0
h1, h2 = 500.0, 620.0
duration = 20.0
start = by_family(h1, h2)
speeds = by_family(v1, v2)
L_start = facet_lengths(start)
L_end = facet_lengths(start + speeds * duration)
L10_start, L11_start = L_start[0], L_start[1]
L10_end, L11_end = L_end[0], L_end[1]
measured_10 = (L10_end - L10_start) / duration
measured_11 = (L11_end - L11_start) / duration
assert np.all(L_start > 0) and np.all(L_end > 0)
assert abs(L11_start - 2 * (ROOT2 * h1 - h2)) < 1e-8
assert abs(L10_start - 2 * (ROOT2 * h2 - h1)) < 1e-8
assert abs(measured_11 - rate_11(v1, v2)) < 1e-8
assert abs(measured_10 - rate_10(v1, v2)) < 1e-8

# Unequal starting distances: every facet must still obey the same rates
rng = np.random.default_rng(4)
for _ in range(20):
    uneven = start + rng.uniform(-20, 20, 8)
    before = facet_lengths(uneven)
    after = facet_lengths(uneven + speeds * duration)
    assert np.all(before > 0)
    expected = by_family(rate_10(v1, v2), rate_11(v1, v2))
    assert np.allclose((after - before) / duration, expected, atol=1e-8)
    a, b, c, c_other = uneven[0], uneven[2], uneven[1], uneven[7]
    assert abs(before[1] - ROOT2 * (a + b - ROOT2 * c)) < 1e-8
    assert abs(before[0] - (ROOT2 * (c + c_other) - 2 * a)) < 1e-8

# Long-time survival as a function of the speed ratio
for ratio in [0.5, 0.65, 0.70, 0.72, 1.0, 1.2, 1.40, 1.43, 1.6]:
    late = facet_lengths(start + by_family(v1, ratio * v1) * 1e5)
    survives = bool(np.all(late > 0))
    assert survives == (1 / ROOT2 <= ratio <= ROOT2)
equal_case = facet_lengths(start + by_family(v1, ROOT2 * v1) * 100)
assert abs(equal_case[1] - L11_start) < 1e-7
late = facet_lengths(start + speeds * 1e7)
limit_ratio = rate_11(v1, v2) / rate_10(v1, v2)
assert abs(late[1] / late[0] - limit_ratio) < 1e-5

# Loss of either family
v2_fast, v2_slow = 32.0, 12.0
loss_11 = -L11_start / rate_11(v1, v2_fast)
loss_10 = -L10_start / rate_10(v1, v2_slow)
for v2_case, loss_time, lost in [(v2_fast, loss_11, 1), (v2_slow, loss_10, 0)]:
    moving = by_family(v1, v2_case)
    assert facet_lengths(start + moving * loss_time * 0.999)[lost] > 0
    for factor in [1.001, 2.0, 50.0]:
        shape = facet_lengths(start + moving * loss_time * factor)
        assert shape[lost] == 0 and np.count_nonzero(shape) == 4

# Adatom exchange: v - lam^2 v'' = local supply along the perimeter
lam = 10.0
shift_ex_10 = lam * (v2 - v1) / L10_start
shift_ex_11 = lam * (v1 - v2) / L11_start
n10, n11 = 1500, 350
cells = np.r_[np.full(n10, L10_start / n10), np.full(n11, L11_start / n11)]
supply = np.r_[np.full(n10, v1), np.full(n11, v2)]
n_all = n10 + n11
matrix = np.diag(cells)
for k in range(n_all):
    m = (k + 1) % n_all
    link = lam**2 / (0.5 * (cells[k] + cells[m]))
    matrix[k, k] += link
    matrix[m, m] += link
    matrix[k, m] -= link
    matrix[m, k] -= link
local_rate = np.linalg.solve(matrix, supply * cells)
assert abs((local_rate[:n10].mean() - v1) / shift_ex_10 - 1) < 0.01
assert abs((local_rate[n10:].mean() - v2) / shift_ex_11 - 1) < 0.01
change_exchange = rate_11(shift_ex_10, shift_ex_11)

# Capillarity: energy cost per added area from the perimeter derivative
temperature = 1000.0
gamma = 1.5
atom_volume = 0.020
supersaturation = 10.0
step = 1e-3
for facet in (0, 1):
    up, down = start.copy(), start.copy()
    up[facet] += step
    down[facet] -= step
    slope = (facet_lengths(up).sum() - facet_lengths(down).sum()) / (2 * step)
    assert abs(slope - 2 * np.tan(np.pi / 8)) < 1e-6
kT = const.k * temperature
energy_length = 2 * gamma * np.tan(np.pi / 8) * atom_volume * 1e-27
mu_10 = energy_length / (L10_start * 1e-9)
mu_11 = energy_length / (L11_start * 1e-9)
change_capillary = rate_11(-v1 * mu_10 / kT / supersaturation,
                           -v2 * mu_11 / kT / supersaturation)

# Temperature drift, speed error and precursor use
activation = 2.0
drift = np.exp(activation * const.e / const.k
               * (1 / temperature - 1 / (temperature + 1))) - 1
change_speed_error = rate_11(0.0, 0.01 * v2)
silane_torr = 0.1
silane_mass = 32.1 * const.atomic_mass
arrival = silane_torr * const.torr / np.sqrt(2 * np.pi * silane_mass * kT)
consumed = v2 * 1e-9 / 60 / (atom_volume * 1e-27)
used_fraction = consumed / arrival

# Inclined facets starting at the top edge (top initially at z = 0)
v111 = 10.0


def edge_height(time, inclined, side, symmetry, side_start, v_side, v_inclined):
    """Height where a side facet, an inclined facet and a mirror plane meet."""
    inclined, side = np.array(inclined, float), np.array(side, float)
    size_i, size_s = np.linalg.norm(inclined), np.linalg.norm(side)
    inclined_start = side_start * size_s / size_i
    planes = np.array([inclined / size_i, side / size_s, symmetry])
    offsets = [inclined_start + v_inclined * time, side_start + v_side * time, 0]
    return np.linalg.solve(planes, offsets)[2]


z111 = edge_height(duration, [1, 1, 1], [1, 1, 0], [1, -1, 0], h2, v2, v111)
z101 = edge_height(duration, [1, 0, 1], [1, 0, 0], [0, 1, 0], h1, v1, v2)
assert abs(z111 / duration - (np.sqrt(3) * v111 - ROOT2 * v2)) < 1e-8
assert abs(z101 / duration - (ROOT2 * v2 - v1)) < 1e-8

base = rate_11(v1, v2)
print(f"speed v1 of {{10}}: {v1:.1f} nm/min")
print(f"speed v2 of {{11}}: {v2:.1f} nm/min")
print(f"survival range of v2: {v1/ROOT2:.2f} to {v1*ROOT2:.2f} nm/min")
print(f"initial distances h1, h2: {h1:.0f}, {h2:.0f} nm")
print(f"growth time: {duration:.0f} min")
print(f"final distances h1, h2: {h1+v1*duration:.0f}, {h2+v2*duration:.0f} nm")
print(f"initial L10, L11: {L10_start:.1f}, {L11_start:.1f} nm")
print(f"final L10, L11: {L10_end:.1f}, {L11_end:.1f} nm")
print(f"dL11/dt from half-planes: {measured_11:.3f} nm/min")
print(f"dL11/dt from formula: {base:.3f} nm/min")
print(f"dL10/dt from half-planes: {measured_10:.3f} nm/min")
print(f"dL10/dt from formula: {rate_10(v1, v2):.3f} nm/min")
print(f"L11/L10 initial: {L11_start/L10_start:.3f} (no unit)")
print(f"L11/L10 final: {L11_end/L10_end:.3f} (no unit)")
print(f"L11/L10 long-time limit: {limit_ratio:.3f} (no unit)")
print(f"fast case v2: {v2_fast:.1f} nm/min")
print(f"fast case dL11/dt: {rate_11(v1, v2_fast):.3f} nm/min")
print(f"fast case {{11}} lost at: {loss_11:.1f} min")
print(f"slow case v2: {v2_slow:.1f} nm/min")
print(f"slow case dL10/dt: {rate_10(v1, v2_slow):.3f} nm/min")
print(f"slow case {{10}} lost at: {loss_10:.1f} min")
print(f"exchange length (assumed, may be far longer on Si): {lam:.0f} nm")
print(f"exchange shift of v1: {shift_ex_10:+.3f} nm/min")
print(f"exchange shift of v2: {shift_ex_11:+.3f} nm/min")
print(f"exchange change of dL11/dt: {change_exchange:+.3f} nm/min")
print(f"exchange relative change: {100*change_exchange/base:+.1f} %")
print(f"temperature (rough): {temperature:.0f} K")
print(f"surface energy (rough): {gamma:.1f} J/m2")
print(f"atomic volume (rough): {atom_volume:.3f} nm3")
print(f"supersaturation (assumed, low for silane): {supersaturation:.0f} (no unit)")
print(f"thermal energy kT: {kT/const.e*1e3:.1f} meV")
print(f"capillary energy on {{10}}: {mu_10/const.e*1e3:.3f} meV")
print(f"capillary energy on {{11}}: {mu_11/const.e*1e3:.3f} meV")
print(f"capillary change of dL11/dt: {change_capillary:+.4f} nm/min")
print(f"capillary relative change: {100*change_capillary/base:+.2f} %")
print(f"activation energy (rough): {activation:.1f} eV")
print(f"rate change for +1 K: {100*drift:+.2f} %")
print(f"dL11/dt change for +1 % in v2: {change_speed_error:+.3f} nm/min")
print(f"relative change for +1 % in v2: {100*change_speed_error/base:+.1f} %")
print(f"silane pressure (rough): {silane_torr:.1f} Torr")
print(f"fraction of arriving silane used: {used_fraction:.1e} (no unit)")
print(f"speed of {{111}} (rough): {v111:.1f} nm/min")
print(f"{{111}} lower edge velocity: {z111/duration:+.2f} nm/min")
print(f"{{111}} lower edge after growth: {z111:+.0f} nm from old top")
print(f"{{101}} lower edge velocity: {z101/duration:+.2f} nm/min")
print("tests ok")
```

Running it gives:

```
speed v1 of {10}: 20.0 nm/min
speed v2 of {11}: 24.0 nm/min
survival range of v2: 14.14 to 28.28 nm/min
initial distances h1, h2: 500, 620 nm
growth time: 20 min
final distances h1, h2: 900, 1100 nm
initial L10, L11: 753.6, 174.2 nm
final L10, L11: 1311.3, 345.6 nm
dL11/dt from half-planes: 8.569 nm/min
dL11/dt from formula: 8.569 nm/min
dL10/dt from half-planes: 27.882 nm/min
dL10/dt from formula: 27.882 nm/min
L11/L10 initial: 0.231 (no unit)
L11/L10 final: 0.264 (no unit)
L11/L10 long-time limit: 0.307 (no unit)
fast case v2: 32.0 nm/min
fast case dL11/dt: -7.431 nm/min
fast case {11} lost at: 23.4 min
slow case v2: 12.0 nm/min
slow case dL10/dt: -6.059 nm/min
slow case {10} lost at: 124.4 min
exchange length (assumed, may be far longer on Si): 10 nm
exchange shift of v1: +0.053 nm/min
exchange shift of v2: -0.230 nm/min
exchange change of dL11/dt: +0.609 nm/min
exchange relative change: +7.1 %
temperature (rough): 1000 K
surface energy (rough): 1.5 J/m2
atomic volume (rough): 0.020 nm3
supersaturation (assumed, low for silane): 10 (no unit)
thermal energy kT: 86.2 meV
capillary energy on {10}: 0.206 meV
capillary energy on {11}: 0.890 meV
capillary change of dL11/dt: +0.0361 nm/min
capillary relative change: +0.42 %
activation energy (rough): 2.0 eV
rate change for +1 K: +2.35 %
dL11/dt change for +1 % in v2: -0.480 nm/min
relative change for +1 % in v2: -5.6 %
silane pressure (rough): 0.1 Torr
fraction of arriving silane used: 1.0e-04 (no unit)
speed of {111} (rough): 10.0 nm/min
{111} lower edge velocity: -16.62 nm/min
{111} lower edge after growth: -332 nm from old top
{101} lower edge velocity: +13.94 nm/min
tests ok
```
